# Block form of the CASSCF generalised Fock matrix and the energy

## 1. Premises and conventions

The Hamiltonian is spin-free, and the orbitals $\phi_p$ are real, orthonormal and spatial. Two-electron integrals are in charge-cloud order,

$$(pq|rs)=\iint \phi_p(1)\phi_q(1)\,\frac{1}{r_{12}}\,\phi_r(2)\phi_s(2)\,d1\,d2 .$$

Energies are in hartree and lengths in bohr. With spin labels $\sigma,\tau$, define

$$E_{pq}=\sum_\sigma a^\dagger_{p\sigma}a_{q\sigma},\qquad
e_{pqrs}=\sum_{\sigma\tau}a^\dagger_{p\sigma}a^\dagger_{r\tau}a_{s\tau}a_{q\sigma}=E_{pq}E_{rs}-\delta_{qr}E_{ps}.$$

The electronic Hamiltonian is

$$H=\sum_{pq}h_{pq}E_{pq}+\tfrac12\sum_{pqrs}(pq|rs)\,e_{pqrs}.$$

The normalised state $|0\rangle$ has real coefficients. Its orbitals fall into three classes:

- inactive $i,j$: doubly occupied in every determinant;
- active $t,u,v,w$: any occupation;
- virtual $a$: empty in every determinant.

The letters $m,n,p,q,r,s$ stand for any class. The density matrices are $D_{pq}=\langle 0|E_{pq}|0\rangle$ and $d_{pqrs}=\langle 0|e_{pqrs}|0\rangle$. Because the state is real,

$$D_{pq}=D_{qp},\qquad d_{pqrs}=d_{rspq}=d_{qpsr}.$$

The generalised Fock matrix is defined by

$$F_{mn}=\sum_\sigma\langle 0|a^\dagger_{m\sigma}[a_{n\sigma},H]|0\rangle .$$

## 2. From the commutator to the densities

**Predict first:** the two-electron part of $H$ carries a factor $\tfrac12$. Does it survive in $F_{mn}$?

The anticommutation rules give

$$[a_{n\sigma},a^\dagger_{p\alpha}a^\dagger_{r\beta}]=\delta_{np}\delta_{\sigma\alpha}a^\dagger_{r\beta}-\delta_{nr}\delta_{\sigma\beta}a^\dagger_{p\alpha}.$$

Here $\alpha,\beta$ are spin labels to be summed. In the two-electron part, the two terms become equal once the summation indices are renamed, $(pq|rs)=(rs|pq)$ is used and two annihilators are exchanged. Their sum cancels the factor $\tfrac12$:

$$[a_{n\sigma},H]=\sum_q h_{nq}a_{q\sigma}+\sum_{qrs}(nq|rs)\sum_\tau a^\dagger_{r\tau}a_{s\tau}a_{q\sigma}.$$

Multiplying by $a^\dagger_{m\sigma}$ from the left, summing over $\sigma$ and taking the expectation value gives

$$F_{mn}=\sum_q D_{mq}h_{nq}+\sum_{qrs}d_{mqrs}(nq|rs). \tag{1}$$

The first index of $F$ belongs to the densities, the second to the integrals. This is why $F$ need not be symmetric.

## 3. Virtual rows

**Predict:** what is $F_{an}$, whatever $n$ is?

The operators in $D_{aq}$ and $d_{aqrs}$ begin with $a^\dagger_{a\sigma}$. Acting to the left, it removes an electron from an empty orbital, so $\langle 0|a^\dagger_{a\sigma}=0$. Hence

$$F_{an}=0. \tag{2}$$

The column elements $F_{na}$ are not covered by this argument, since there $a$ sits in the integrals.

## 4. Inactive rows

An inactive orbital is full, so $a^\dagger_{i\sigma}|0\rangle=0$. Since $a^\dagger_{i\sigma}a_{q\sigma}=\delta_{iq}-a_{q\sigma}a^\dagger_{i\sigma}$,

$$E_{iq}|0\rangle=2\delta_{iq}|0\rangle,\qquad D_{iq}=2\delta_{iq}. \tag{3}$$

**Predict:** can $d_{iqrs}$ now be written with the one-electron density alone?

Write $e_{iqrs}=e_{rsiq}=E_{rs}E_{iq}-\delta_{is}E_{rq}$ and let $E_{iq}$ act on the state:

$$d_{iqrs}=2\delta_{iq}D_{rs}-\delta_{is}D_{rq}. \tag{4}$$

So it can. Insert (3) and (4) in (1), and rename $q$ as $s$ in the exchange term:

$$F_{in}=2h_{ni}+2\sum_{rs}D_{rs}\left[(ni|rs)-\tfrac12(ns|ri)\right].$$

By (3) and the symmetry of $D$, the density has no inactive–active elements. By the argument of Section 3 it has no virtual ones. The sum therefore splits into $D_{jj'}=2\delta_{jj'}$ and the active block $D_{tu}$. Define the inactive and active Fock matrices

$$F^{I}_{mn}=h_{mn}+\sum_j\left[2(mn|jj)-(mj|jn)\right],$$

$$F^{A}_{mn}=\sum_{tu}D_{tu}\left[(mn|tu)-\tfrac12(mu|tn)\right].$$

The inactive rows are then

$$F_{in}=2\left(F^{I}_{ni}+F^{A}_{ni}\right). \tag{5}$$

## 5. Active rows

For $m=t$, equation (1) needs $d_{tqrs}$. It vanishes if $q$, $r$ or $s$ is virtual, because $a_{q\sigma}$ and $a_{s\tau}$ annihilate $|0\rangle$ and $a^\dagger_{r\tau}$ annihilates $\langle 0|$ in that case.

**Predict:** which elements with inactive indices remain? Sort them by the class of $r$.

**Case $r=i$ inactive.** Pair exchange and (4) give

$$d_{tqis}=d_{istq}=2\delta_{is}D_{tq}-\delta_{iq}D_{ts}.$$

Since $D_{tq}$ is nonzero for active $q$ alone, the contribution to $F_{tn}$ is

$$\sum_u D_{tu}\sum_i\left[2(nu|ii)-(ni|iu)\right].$$

**Case $r=v$ active, $q=i$ inactive.** Here

$$d_{tivs}=d_{itsv}=2\delta_{it}D_{sv}-\delta_{iv}D_{st}=0,$$

because an inactive orbital is never an active one.

**Case $r=v$ active, $s=i$ inactive.** Pair exchange gives $d_{tqvi}=d_{vitq}$, which has the form of the previous case and vanishes too.

**Case $q,r,s$ all active.** The element $d_{tuvw}$ stays as it is.

The first case adds exactly the two-electron part of $F^I_{nu}$ to $h_{nu}$. The result is

$$F_{tn}=\sum_u D_{tu}F^{I}_{nu}+\sum_{uvw}d_{tuvw}(nu|vw). \tag{6}$$

Equations (2), (5) and (6) are the block form.

## 6. Which integrals must be transformed?

**Predict:** $F^I$ and $F^A$ contain integrals such as $(mn|jj)$. Must these be transformed to the orbital basis?

Let $\phi_p=\sum_\mu C_{\mu p}\chi_\mu$ with real basis functions $\chi_\mu$, and set

$$D^{I}_{\lambda\kappa}=2\sum_i C_{\lambda i}C_{\kappa i},\qquad D^{A}_{\lambda\kappa}=\sum_{tu}C_{\lambda t}D_{tu}C_{\kappa u}.$$

The integrals are linear in each orbital, so the sums over $j$, $t$ and $u$ can be done first:

$$F^{I}_{\mu\nu}=h_{\mu\nu}+\sum_{\lambda\kappa}D^{I}_{\lambda\kappa}\left[(\mu\nu|\lambda\kappa)-\tfrac12(\mu\kappa|\lambda\nu)\right].$$

$F^A_{\mu\nu}$ is the same sum with $D^A$ and without $h$. Two-index transformations, $F^{I}_{mn}=\sum_{\mu\nu}C_{\mu m}F^{I}_{\mu\nu}C_{\nu n}$ and likewise for $F^A$, finish the task. In this scheme the two-electron integrals that need explicit transformation for $F$ are the $(nu|vw)$ of (6), with one general and three active indices. For $N$ orbitals, of which $N_A$ are active, that is $N N_A^3$ index combinations in place of $N^4$, before permutational symmetry is used.

## 7. The energy

The expectation value of $H$ is

$$E_{\rm el}=\sum_{pq}D_{pq}h_{pq}+\tfrac12\sum_{pqrs}d_{pqrs}(pq|rs).$$

**Predict:** the trace of (1) contains the same two sums. With which weights?

Setting $n=m$ in (1) and summing gives both sums with weight one:

$$\mathrm{tr}\,F=\mathrm{tr}\,Dh+\sum_{pqrs}d_{pqrs}(pq|rs).$$

Eliminating the two-electron sum yields

$$E_{\rm el}=\tfrac12\left(\mathrm{tr}\,Dh+\mathrm{tr}\,F\right). \tag{7}$$

Inserting the blocks,

$$E_{\rm el}=\sum_i\left(h_{ii}+F^I_{ii}+F^A_{ii}\right)+\tfrac12\sum_{tu}D_{tu}\left(h_{tu}+F^I_{tu}\right)+\tfrac12\sum_{tuvw}d_{tuvw}(tu|vw).$$

From the definitions, $\sum_iF^A_{ii}=\tfrac12\sum_{tu}D_{tu}(F^I_{tu}-h_{tu})$, so

$$E_{\rm el}=\sum_i(h_{ii}+F^I_{ii})+\sum_{tu}D_{tu}F^I_{tu}+\tfrac12\sum_{tuvw}d_{tuvw}(tu|vw). \tag{8}$$

## 8. What the asymmetry of $F$ measures

Keep the densities fixed and rotate two orbitals by a small angle $\theta$: $\phi_m\to\phi_m+\theta\phi_n$ and $\phi_n\to\phi_n-\theta\phi_m$.

**Predict:** when is the energy stationary?

Replacing $\phi_m$ in each index position changes the one-electron energy by $2\theta\sum_qD_{mq}h_{nq}$. In the two-electron energy the four positions contribute equally, by the symmetries of $d$ and of the integrals. With the factor $\tfrac12$ they give $2\theta\sum_{qrs}d_{mqrs}(nq|rs)$. Together this is $2\theta F_{mn}$. The change of $\phi_n$ gives $-2\theta F_{nm}$, so

$$\left.\frac{dE_{\rm el}}{d\theta}\right|_{0}=2\left(F_{mn}-F_{nm}\right). \tag{9}$$

If the configuration coefficients are variationally optimal, their first-order response does not change the energy, by the Hellmann–Feynman theorem. Equation (9) is then the full derivative. Stationary orbitals require $F_{mn}=F_{nm}$.

## 9. Numerical illustration: B⁺ with inactive 1s

Take the boron ion B⁺ of a doping plasma as an isolated ion. It has nuclear charge $Z=$ 5 and four electrons, as many as the Be atom. The nucleus is fixed and the Hamiltonian nonrelativistic. The 1s orbital is inactive; 2s and the three 2p orbitals hold two active electrons in a $^1S$ state.

**Model basis.** The normalised radial functions, multiplied by $r$, are

$$u_1=2\zeta_1^{3/2}\,r\,e^{-\zeta_1r},\qquad u_S=\frac{(2\zeta)^{5/2}}{\sqrt{4!}}\,r^2e^{-\zeta r}.$$

The function $u_S$ serves both for s and for p symmetry. The exponents are assumed: $\zeta_1=$ 4.7 and $\zeta=$ 1.5. All results below belong to this model. The one-electron integrals are

$$h_{11}=\tfrac12\zeta_1^2-Z\zeta_1,\quad h_{SS}=\tfrac16\zeta^2-\tfrac12Z\zeta,\quad h_{xx}=\tfrac12\zeta^2-\tfrac12Z\zeta,$$

$$h_{1S}=-\tfrac12\zeta_1^2\langle 1|S\rangle+(\zeta_1-Z)\langle 1|r^{-1}|S\rangle .$$

For radial densities $r^me^{-ar}$ and $r^ne^{-br}$, substituting $r_<=x\,r_>$ and integrating over $r_>$ turns the integral over $r_<^k/r_>^{k+1}$ into

$$R^k=(m+n)!\int_0^1\left[\frac{x^{k+m}}{(b+ax)^{m+n+1}}+\frac{x^{k+n}}{(a+bx)^{m+n+1}}\right]dx .$$

**Orbitals.** Schmidt orthogonalisation of $S$ to the first function gives the pair $e_1,e_2$. The orbitals are $\phi_1=e_1\cos\theta+e_2\sin\theta$ (1s) and $\phi_2=-e_1\sin\theta+e_2\cos\theta$ (2s). This basis has no virtual orbital.

**Active state.** The pair state is $\sum_tC_t\,a^\dagger_{t\uparrow}a^\dagger_{t\downarrow}$ acting on the core, with $C_2=c_0$ and $C_x=C_y=C_z=c_1/\sqrt3$, where $c_0^2+c_1^2=1$. Removing two electrons requires equal spatial labels and opposite spins, so

$$D_{tu}=2C_t^2\delta_{tu},\qquad d_{tuvw}=2\,\delta_{tv}\delta_{uw}\,C_tC_u .$$

Equation (8) becomes a quadratic form in $(c_0,c_1)$, added to $h_{11}+F^I_{11}$, with the matrix

$$\begin{pmatrix}2F^I_{22}+(22|22)&\sqrt3\,(2x|2x)\\ \sqrt3\,(2x|2x)&2F^I_{xx}+P\end{pmatrix},\qquad P=\sum_{u=x,y,z}(xu|xu).$$

The angular factors follow from the Legendre expansion of $1/r_{12}$. Averaging gives $(2x|2x)=\tfrac13R^1$ for the radial product of 2s and 2p. By symmetry $P$ is the average of $3\cos^2\gamma=1+2P_2(\cos\gamma)$ with that expansion, where $\gamma$ is the angle between the two position vectors, so $P=R^0+\tfrac25R^2$ for the 2p density. The lower eigenvector supplies $c_0$ and $c_1$.

**Predict:** which Fock elements decide whether these orbitals are optimal?

Symmetry removes elements between s and p, so the pair $F_{12},F_{21}$ decides. Equations (5) and (6) give

$$F_{12}=2(F^I_{21}+F^A_{21}),$$

$$F_{21}=2c_0^2\left[F^I_{12}+(12|22)\right]+2\sqrt3\,c_0c_1(1x|2x),$$

$$F_{22}=2c_0^2\left[F^I_{22}+(22|22)\right]+2\sqrt3\,c_0c_1(2x|2x),$$

$$F_{xx}=\tfrac23c_1^2\left(F^I_{xx}+P\right)+\tfrac{2}{\sqrt3}c_0c_1(2x|2x).$$

Solving $F_{12}=F_{21}$ for the angle gives $\theta=$ −0.00139 rad. The table compares the starting and the stationary orbitals, with energies in hartree.

| Quantity | $\theta=0$ | stationary $\theta$ |
|---|---|---|
| $F_{11}$ | -16.15073 | -16.14996 |
| $F_{12}$ | -0.21458 | -0.23457 |
| $F_{21}$ | -0.21648 | -0.23457 |
| $F_{22}$ | -1.65710 | -1.65784 |
| $F_{xx}$ | -0.06873 | -0.06869 |
| $\mathrm{tr}\,Dh$ | -30.50767 | -30.50781 |
| $E_{\rm el}$ from (7) | -24.26084 | -24.26084 |

The trace of $F$ in (7) counts $F_{xx}$ three times. At the stationary angle the 2p² configuration has weight $c_1^2=$ 0.0912. The energy is lower than at $\theta=0$, and (7) reproduces the lower eigenvalue plus the core term: $E_{\rm el}=$ -24.26084 hartree.